Does superposition error replace missing dispersion in B3LYP for methane dimer?

**Question.** B3LYP contains no term for the long-range dispersion attraction between two molecules. Yet with a small double-zeta basis its uncorrected dimer energies can look better than this omission suggests. One possible explanation is that basis set superposition error adds a false attraction, which takes the place of the missing one. How far does this hold for two methane molecules, and does the replacement survive a change of distance?

**Two errors with the same sign**

Keep both molecules rigid, in geometries related by inversion, so that they have equal energies. Let E_AB be the energy of the dimer, E_A that of one methane in its own basis, and E_A* that of one methane in the basis of the whole dimer. In the last case the partner's basis functions are present, but not its nuclei or electrons. Two interaction energies can be formed:

E_raw = E_AB − 2E_A

E_CP = E_AB − 2E_A*

The second is the counterpoise-corrected energy, which uses the same functions for dimer and monomers. Subtracting it from the first gives

E_raw − E_CP = 2(E_A* − E_A) ≡ B.

B is the superposition error. The dimer basis contains every orbital that the monomer basis can form, so the lowest energy found in it cannot be higher. Hence B ≤ 0: the raw interaction is too attractive by |B|.

Let E_ref be a reference interaction energy, and define the missing part as

M = E_ref − E_CP.

M is negative when counterpoise-corrected B3LYP binds too weakly. Insert E_raw = E_CP + B and E_ref = E_CP + M:

E_raw − E_ref = B − M = |M| − |B|, for B and M both negative.

So the two errors do oppose each other in the raw result. They cancel only where B/M = 1. To judge whether this can persist over a range of distances, one needs the origin of each.

**Where the superposition error comes from**

An occupied orbital of methane, expanded in a small basis, is not an exact solution of its own orbital equation. If functions centred on the partner are added, the orbital uses them to repair part of its deficiency. This happens even though no partner molecule is there.

Let i denote the occupied orbitals of the isolated monomer, and a the orbitals spanning the rest of the dimer basis, orthogonal to all i. Let F be the Kohn–Sham matrix built from the isolated monomer's density, diagonal within each of the two sets, with energies ε_i and ε_a. Mix the sets by small real amplitudes t_ia. To second order, with orthonormality kept,

i′ = i + Σ_a t_ia a − ½ Σ_ja t_ia t_ja j.

The spin-summed density matrix has two electrons per orbital, and F is the derivative of the energy with respect to it. The first-order density change contains each pair ia twice, once as ia and once as ai. It contributes 4 Σ t_ia F_ia. The second-order change moves 2t_ia² electrons from i to a and contributes 2 Σ t_ia²(ε_a − ε_i). Neglecting the response of F itself to the density change,

δE = Σ_ia [4t_ia F_ia + 2t_ia²(ε_a − ε_i)].

Setting the derivative with respect to t_ia to zero gives t_ia = −F_ia/(ε_a − ε_i). Inserted back, the linear term gives −4 and the quadratic term +2 times F_ia²/(ε_a − ε_i). One monomer therefore gains −2 Σ F_ia²/(ε_a − ε_i), and the two together

B ≈ −4 Σ_ia F_ia²/(ε_a − ε_i).

To see the range of F_ia, take one partner function b and remove its components along all orbitals k, occupied and empty, of the monomer's own basis:

a = (b − Σ_k k S_kb)/N.

Here S is the overlap and N restores the norm. The monomer's equations have been solved in its own basis, so F_ik = ε_i δ_ik and

F_ia = (F_ib − ε_i S_ib)/N.

If the isolated orbital satisfied Fφ_i = ε_iφ_i at every point, the bracket would vanish. Superposition error thus measures the incompleteness of the monomer basis, not a force between molecules. The orbitals a in the sum for B may also contain the monomer's own empty orbitals, but these bring no coupling of their own.

Now use the Gaussian form of the functions. For exponents α and β on centres a distance d apart, completing the square gives

exp(−α|r − A|²) exp(−β|r − B′|²) = exp(−μd²) exp(−(α + β)|r − P|²),

μ = αβ/(α + β), P = (αA + βB′)/(α + β).

A and B′ are the two centres. The overlap contains the factor exp(−μd²), and so do the kinetic, Coulomb, exchange and local-potential parts of F_ib, because each contains a product of b with a function on the monomer. The other factors vary far more slowly at large distance. B is quadratic in the coupling, so its slowest terms behave as

B ~ −exp(−2μd²), with the smallest μ in the basis.

For atoms facing each other, d² = (R − c)² + s², where R is the carbon–carbon distance and c and s are fixed by the geometry. The local exponent, which would be constant for a power law, is then

n_B = −d ln|B|/d ln R ≈ 4μR(R − c).

It grows without limit. The form belongs to a finite Gaussian basis at large distance. Near contact many functions contribute with different exponents, and N differs from one, so the formula gives the trend and not the value there. The slowly varying prefactors also lower the exponent at larger distances. For the facing hydrogens in 6-31G* (μ = 0.081 bohr⁻², c = 0.73 Å) the formula gives about 28 at R = 5.3 Å, well above the 19.7 found below.

**Where the missing attraction comes from**

Dispersion arises when both molecules are virtually excited together. Consider an excitation i → a on one methane and j → b on the other. For closed shells, the spin-singlet excitation on each molecule has √2 times the spatial transition density φ_iφ_a. The matrix element of the intermolecular repulsion is therefore √2·√2 (ia|jb), where (ia|jb) is the Coulomb integral between the two transition densities. With orbital gaps Δ_ia = ε_a − ε_i as excitation energies, second-order perturbation theory gives

E_disp = −4 Σ_iajb (ia|jb)²/(Δ_ia + Δ_jb).

Here the orbitals are Hartree–Fock orbitals of the separate molecules. Exchange of electrons between the molecules, and the response of each molecule beyond bare orbital gaps, are left out.

At large R the transition densities can be expanded in multipoles. Their net charges vanish because i and a are orthogonal, so dipoles come first. With z along the line of centres, in atomic units,

(ia|jb) ≈ (μ_x μ′_x + μ_y μ′_y − 2μ_z μ′_z)/R³.

To sum the square, write 1/(Δ + Δ′) as the integral of exp[−s(Δ + Δ′)] over s from 0 to ∞, which factorises the sums over the two molecules. In tetrahedral symmetry each weighted sum of μ_pμ_q equals δ_pq/3 times the same sum of |μ|². The squared coefficients then contribute (1 + 1 + 4)/9 = 2/3, so that

E_disp → −C6/R⁶,

C6 = (8/3) Σ_iajb |μ_ia|²|μ_jb|²/(Δ_ia + Δ_jb).

This is the distance law on which pairwise dispersion corrections are built. Its local exponent is 6, whereas n_B keeps growing. The ratio B/E_disp must therefore go to zero at large R, whatever its value near contact.

Why does B3LYP not supply this energy itself? Its semilocal exchange–correlation part is an integral over space of a function of the local density and its gradient. If the densities do not overlap, the integral is the sum of the two monomer values and contributes no interaction. The exact-exchange part between orbitals of different molecules also needs their overlap. What remains is the Coulomb interaction of the two charge distributions, including their polarization. The lowest permanent multipole of tetrahedral methane is the octupole, l = 3. Two such moments interact as R^−(3+3+1) = R⁻⁷. The field of an octupole falls as R⁻⁵, so the induction energy, quadratic in the field, falls as R⁻¹⁰. There is no R⁻⁶ term. With overlapping densities the semilocal part does contribute, so M near contact also contains errors of exchange and short-range correlation.

**The two parts for methane**

The molecules have C–H bonds of 1.09 Å and tetrahedral angles. Each turns three hydrogens towards the other, in staggered positions. B3LYP, with the VWN3 form of local correlation, is used in 6-31G* with five-component d functions. The reference is counterpoise-corrected MP2 with frozen core, in aug-cc-pVDZ on carbon and cc-pVDZ on hydrogen. It lacks correlation beyond second order and the basis limit, so M is defined relative to this level. The basis error is not small: at 3.8 Å the reference deepens by 0.10 kcal/mol with aug-cc-pVDZ on all atoms, and by 0.14 kcal/mol when midbond functions are also added. The MP2 energies use density fitting and the B3LYP energies a reduced common grid; at 3.8 Å each of these shifts the interaction energy by 0.001 to 0.002 kcal/mol, so the third decimal is uncertain. Energies below are in kcal/mol.

At R = 3.8 Å the three interaction energies are E_raw = 0.155, E_CP = 0.370 and E_ref = −0.292. The two parts follow:

B = 0.155 − 0.370 = −0.215

M = −0.292 − 0.370 = −0.663, with unrounded energies

B/M = 0.215/0.663 = 0.32.

Superposition error therefore covers about a third of the missing attraction. The error of B3LYP relative to the reference falls from 0.663 with counterpoise correction to 0.448 without it. This is an improvement, but the raw interaction is still repulsive where the reference is attractive. It is also repulsive at the other three distances computed, 4.4, 5.0 and 5.6 Å. For methane in this basis and this orientation the supposed adequacy is not found; what exists is a partial offset.

This conclusion does not hang on fine details of the reference. B does not depend on the reference at all. For complete cancellation at 3.8 Å, the true interaction would have to equal E_raw, which is +0.155. A deeper reference makes |M| larger and the covered fraction smaller: with the two larger bases E_ref is −0.39 and −0.43, and B/M is 0.28 and 0.27.

The orbital-mixing formula can be checked against the same B. At 3.8 Å it gives −0.200 instead of −0.215, about 7% too small in magnitude. At 5.6 Å it gives −0.00186 instead of −0.00194, about 4% too small. Second-order mixing of the occupied orbitals with the partner's functions thus reproduces nearly all of B. The remainder comes from the neglected response of F and from higher orders, which were not separated.

**How the balance changes with distance**

From 3.8 to 5.6 Å, B shrinks from −0.215 to −0.0019, a factor of about 110. Over the same range E_disp shrinks from −0.611 to −0.055, a factor of about 11. The covered fraction B/M takes the values

0.32 at 3.8 Å, 0.26 at 4.4 Å, 0.12 at 5.0 Å, 0.03 at 5.6 Å.

At the largest distance the raw and counterpoise-corrected energies nearly coincide, 0.010 and 0.012 (0.009 and 0.011 on a finer grid), while the reference is −0.054. The false attraction has gone, and the true one has not.

The local exponents show how this comes about. Over the three successive intervals they are

B: 6.2, 12.3, 19.7

E_disp: 6.2, 6.2, 6.2.

In the first interval the two agree. Between 3.8 and 4.4 Å, then, superposition error falls by nearly the same factor as dispersion, and energies at these two distances alone would not tell the two distance laws apart. The agreement has no basis in the laws derived above: the average exponent of B happens to lie near 6 in this interval and is much larger in the next two, while that of dispersion stays near 6.

The fraction B/M nevertheless falls already in the first interval, because M is not the same as E_disp. Its exponent there is

n_M = ln(0.6627/0.3333)/ln(4.4/3.8) = 0.687/0.147 = 4.7.

The same arithmetic gives 6.3 and 7.2 in the next two intervals. In each of the three intervals the average n_B is larger than the average n_M, so B/M is smaller at each successive distance computed.

How much of M is dispersion? At 5.6 Å, M = −0.066 and E_disp = −0.055, so M is about 21% larger in magnitude. The difference, −0.011, is close to −E_CP. Put differently, the reference interaction there nearly equals E_disp, and the rest of M removes the small repulsion left in counterpoise-corrected B3LYP. Whether that repulsion comes from the functional, the small basis or the octupoles was not determined. At 4.4 Å the gap is wider, −0.333 against −0.245, which is why M should not be called dispersion without qualification.

**What the pairwise law captures**

In the reference basis C6 is 116 atomic units. The resulting −C6/R⁶ is −0.529 at 3.8 Å, against −0.611 for the full Coulomb sum, so the leading term gives 87% of E_disp in this basis. With aug-cc-pVDZ on all atoms C6 rises to 120 and E_disp at 3.8 Å deepens to −0.72, which lowers the share to about 76%. At 5.6 Å it gives −0.052 of −0.055, or about 95%. Higher multipoles and the finite extent of the transition densities account for the difference, since these are what the dipole formula omits.

The formula for C6 was also tested where its assumption should hold. At 200 Å, in 6-31G*, the full sum multiplied by R⁶ gives 66.1 atomic units, and the dipole formula gives 66.6. The remaining 0.8% is compatible with a slowly vanishing R⁻⁷ term, which is allowed because methane has no inversion centre, but this term was not isolated.

The two values of C6 carry a further message. At this uncoupled level 6-31G* yields only 66.6/115.6 = 58% of the coefficient found in the larger basis, and 55% of that with aug-cc-pVDZ on all atoms. A small basis that produces superposition error does not thereby describe dispersion well, even in a method that contains it.

**Could another basis make the cancellation complete?**

With 3-21G at 3.8 Å, E_CP is 0.389 and B is −0.356. Then M = −0.292 − 0.389 = −0.682, with unrounded energies, and B/M = 0.52. The raw interaction, 0.033, lies closer to the reference than the 6-31G* value of 0.155. The improvement comes from a larger artefact: E_CP changes by only 0.019 between the two bases, while B changes by 0.141. Better raw agreement here does not mean a better description of the dimer.

Suppose some basis did give B = M at one distance R₀. From the definition of the local exponents, dB/dR = −n_B B/R and dM/dR = −n_M M/R. The slope of the raw error at R₀ is then

d(B − M)/dR = −(n_B − n_M)M/R₀ = (n_B − n_M)|M|/R₀.

It vanishes only if the exponents also agree there. With n_B > n_M, as for the interval averages computed here, the slope is positive: the raw curve is too attractive just inside R₀ and too weakly attractive just outside. A correct energy at one point would come with an incorrect force. Since B eventually falls faster than any power, the cancellation must in any case be lost at large R.

**What happens when a dispersion correction is added**

A correction that supplied M in full would turn the counterpoise-corrected energy into E_ref. Added to the raw energy, it would give

E_raw + M = E_CP + B + M = E_ref + B.

At 3.8 Å this is −0.292 − 0.215 = −0.507, an attraction 74% stronger than this reference; against the deeper references of −0.39 and −0.43 the excess is 55% and 50%. The superposition error, which had hidden part of the deficiency, now appears as overbinding.

An approximate correction can hide it again. Adding the computed E_disp to the raw energy gives 0.155 − 0.611 = −0.455 at 3.8 Å, with unrounded energies, which is too attractive by 0.163. At 4.4 Å it gives 0.041 − 0.245 = −0.204, almost the reference value of −0.205. At 5.0 Å it gives 0.025 − 0.110 = −0.085, too weak by 0.020. With this E_disp and this reference the error changes sign near 4.4 Å. Both depend on the basis (with aug-cc-pVDZ on all atoms the excess at 3.8 Å is 0.17), so the position of the crossing is not a fixed property of the dimer, and the agreement found there is a crossing of errors rather than a sign that both have been removed.

The two deficiencies therefore need separate remedies. Superposition error vanishes as the monomer basis approaches completeness; in a finite basis it is removed, in the sense defined here, by the counterpoise procedure. The R⁻⁶ attraction has to come from a dispersion term or from a method that contains correlated excitations on both molecules. A pairwise term used near contact must also be matched to the functional, because M there differs from −C6/R⁶: at 3.8 Å the two are −0.663 and −0.529. The numerical output lists both parts at all four distances.

Numbers as computed

```
C-H bond length: 1.09 Angstrom
1 hartree = 627.509 kcal/mol
Ghost-atom check, energy difference: 1.4e-14 hartree
C6 in 6-31G*, dipole formula: 66.568 a.u.
C6 in 6-31G*, Coulomb sum at 200 Angstrom: 66.065 a.u.
C6 in reference basis: 115.58 a.u.
E_disp at 3.8 Angstrom, fitted: -0.6107 kcal/mol
E_disp at 3.8 Angstrom, exact integrals: -0.6107 kcal/mol
Finer-grid shift of E_CP at 3.8 Angstrom: 0.00207 kcal/mol
B3LYP/6-31G* and MP2 interactions, kcal/mol (R in Angstrom)
  R     E_raw     E_CP      E_ref     raw error  CP error
 3.8    0.1553    0.3703   -0.2924     0.4477    0.6627
 4.4    0.0414    0.1284   -0.2049     0.2463    0.3333
 5.0    0.0249    0.0431   -0.1052     0.1301    0.1483
 5.6    0.0098    0.0117   -0.0542     0.0639    0.0659
Separated parts, kcal/mol; B/M is dimensionless
  R     B          B(2nd order) M        E_disp    -C6/R^6   B/M
 3.8   -0.21500   -0.20041   -0.6627   -0.6107   -0.5289   0.32441
 4.4   -0.08693   -0.08201   -0.3333   -0.2452   -0.2195   0.26084
 5.0   -0.01814   -0.01728   -0.1483   -0.1103   -0.1019   0.12236
 5.6   -0.00194   -0.00186   -0.0659   -0.0546   -0.0516   0.02946
Local exponents n = -d ln|E| / d ln R (dimensionless)
3.8-4.4 Angstrom: B 6.18, E_disp 6.23
4.4-5.0 Angstrom: B 12.26, E_disp 6.25
5.0-5.6 Angstrom: B 19.72, E_disp 6.21
B3LYP/3-21G at 3.8 Angstrom: E_raw 0.0332, E_CP 0.3894, B -0.3562 kcal/mol
```
